# Why localised defect levels agree on an electrostatic scale

Take one hydrogen molecule with a fixed bond of 1.4 bohr and remove an electron. The removal energy $I$, the difference between the total energies of ion and molecule, is 16.34 eV in the PBE functional and 16.38 eV in PBE0, which replaces a quarter of the PBE exchange by exact exchange. The highest occupied orbital energy $\varepsilon$ gives a different picture: $-\varepsilon$ is 10.37 eV in PBE and 12.04 eV in PBE0. One quantity moves by 0.04 eV, the other by 1.67 eV.

A localised defect level can behave like the first quantity, while a valence-band edge behaves like the second. A level quoted from the band edge therefore inherits the edge's dependence on the functional.

Energies are in eV unless stated otherwise. Molecular values are for the small 6-31G basis unless another is named, and their last digits are not converged: in aug-cc-pVTZ the hydrogen molecule has $I=16.23$ and 16.25 eV and $-\varepsilon=10.38$ and 12.00 eV. In the molecular calculations, nuclei are held at the same positions for all functionals and charge states. The level between the neutral and singly positive states is $E_0-E_+=-I$, and $a$ is the share of exact exchange: 0 in PBE and 1/4 in PBE0.

## One site: a chord and a slope

Let a fraction $f$ of an electron be removed from one orbital $\phi$, whose shape is frozen. The orbital holds $n=1-f$ electrons and is the only one occupied in its spin channel. Let $U$ be the Coulomb repulsion of the density $|\phi|^2$ with itself.

The removed charge changes the Hartree energy by a term linear in $f$ plus $\tfrac12Uf^2$. All other linear terms, apart from exchange, are collected in $Bf$. Changes in correlation beyond this linear term are neglected.

Exact exchange in the channel is $-\tfrac12Un^2$, because it cancels the orbital's self-repulsion. Local exchange is an integral of density to the power 4/3, so it scales as $n^{4/3}$. I set its prefactor so that it is right for one whole electron, giving $-\tfrac12Un^{4/3}$. This is the central assumption: the approximate functional is good at integer occupation. Then

$$E(f)-E(0)=Bf+\tfrac12Uf^2+(1-a)\tfrac12U\left[1-(1-f)^{4/3}\right]+a\,\tfrac12U\left[1-(1-f)^2\right].$$

At $f=1$ both brackets equal one, so the removal energy is

$$I=B+\tfrac12U+(1-a)\tfrac12U+a\tfrac12U=B+U .$$

The exchange share has dropped out. Janak's relation says that the derivative of the energy with respect to occupation is the orbital energy. Since $f$ counts removed charge, $dE/df=-\varepsilon$, and

$$-\varepsilon(f)=B+Uf+(1-a)\tfrac23U(1-f)^{1/3}+aU(1-f).$$

At the start of the removal this becomes

$$-\varepsilon(0)=B+\tfrac23U+\tfrac13aU .$$

The slope depends on $a$; the chord from $f=0$ to $f=1$ does not. Their difference is

$$I+\varepsilon(0)=\tfrac13(1-a)U .$$

For the molecule, half the self-repulsion of the PBE orbital is 8.913 eV, so $U=17.83$ eV. The model predicts differences of 5.94 eV for PBE and 4.46 eV for PBE0. The full calculations give $16.34-10.37=5.97$ eV and $16.38-12.04=4.34$ eV. The closeness is partly a cancellation. With frozen PBE orbitals the difference is 6.66 eV, about 0.7 eV above the model, and orbital relaxation, which the model omits, lowers it by about as much. The comparison supports the direction and rough size of the effect, not the second digit.

The model also shows how the chord survives while the slope moves. The derivative

$$\frac{\partial[-\varepsilon(f)]}{\partial a}=U\left[(1-f)-\tfrac23(1-f)^{1/3}\right]$$

is positive at small $f$ and vanishes at $1-f=(2/3)^{3/2}=0.54$. Beyond that it is negative until $f=1$. Exact exchange tilts the curve about a point near half removal, and the two areas cancel. In the full calculation $-\varepsilon$ at half removal is 16.67 eV in PBE and 16.62 eV in PBE0: the large shift at the start has gone and the sign has reversed, as the model says.

## A relation without the model

The functional mixed with share $a$ is

$$E_a=E_{\mathrm{PBE}}+a\left(E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}}\right).$$

At self-consistency $E_a$ is stationary with respect to the orbitals. Their response to a small change of $a$ gives no first-order contribution, so $dE_a/da=E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}}$, evaluated with the orbitals belonging to $a$. Subtracting the neutral state from the ion gives

$$\frac{dI}{da}=X,\qquad X=\Delta\left(E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}}\right),$$

where $\Delta$ means ion minus neutral. A level is insensitive to mixing when the error of semilocal exchange is nearly the same in both charge states. It need not be small in either.

For the molecule $X=0.147$ eV at both ends of the interval, and $\tfrac14\times0.147=0.037$ eV is the calculated shift of $I$.

## Many sites: the removal energy becomes the slope

Place $N$ such molecules in a ring, parallel to one another and 4.5 bohr apart, and remove one electron from the top of the band. The orbital left empty is $h=N^{-1/2}\sum_j\pm\phi_j$, and each site loses $1/N$ of an electron. Let $J_N$ be the self-repulsion of $|h|^2$. If site orbitals do not overlap,

$$J_N=\frac1N\Big[U+\sum_{j\ne0}V_{0j}\Big],$$

where $V_{0j}$ is the repulsion between unit charges on sites 0 and $j$. At long distance it falls as the inverse distance, so the sum along a ring grows as $\ln N$ and $J_N$ vanishes as $(\ln N)/N$.

Exact exchange in a spin channel is $-\tfrac12\sum_{ij}(ij|ji)$ over occupied orbitals. Removing $h$ deletes one row and one column of this sum, which share the diagonal term. The energy therefore rises by $\sum_j(hj|jh)-\tfrac12J_N$. The first sum may be taken over site orbitals, since it does not change when occupied orbitals are rotated among themselves. Without overlap, $h\phi_j=\pm N^{-1/2}\phi_j^2$, so each term is $U/N$ and the sum is $U$.

Local exchange rises by the single-site result at $f=1/N$, taken $N$ times. Subtracting it from the exact result gives

$$X_N=U-\tfrac12J_N-\tfrac12UN\left[1-\left(1-\tfrac1N\right)^{4/3}\right].$$

For $N=1$, where $J_1=U$, this is zero. For large $N$, the expansion $(1-x)^{4/3}=1-\tfrac43x+\tfrac29x^2+\dots$ with $x=1/N$ gives

$$X_N\simeq\tfrac13U-\tfrac12J_N+\frac{U}{9N}\;\longrightarrow\;\tfrac13U .$$

This limit is the $a$-derivative of $-\varepsilon(0)$ found for one site. Spreading the hole has turned the chord into the slope.

For eight sites, $\tfrac12J_8=2.79$ eV and the local term is $8.913\times8\times[1-(7/8)^{4/3}]=11.63$ eV. Hence $X_8=17.83-2.79-11.63=3.41$ eV, and a quarter of it is 0.85 eV. The full shifts from PBE to PBE0, in eV, are:

| $N$ | shift of $I$ | model, $X_N/4$ | shift of $-\varepsilon$ |
|---|---|---|---|
| 1 | 0.04 | 0 | 1.67 |
| 2 | 0.40 | 0.26 | 1.64 |
| 4 | 0.68 | 0.54 | 1.62 |
| 8 | 0.99 | 0.85 | 1.61 |

The model is low by 0.04 to 0.14 eV but follows the growth. For the same substance and the same kind of total-energy difference, PBE and PBE0 nearly agree for a compact hole and differ clearly for a spread one. Using total energies is thus not enough; the hole must be localised.

Eight sites have not reached the bulk limit. For frozen orbitals in PBE,

$$I_N=-\varepsilon+\tfrac12J_N+R_N ,$$

where $R_N$ is the nonlinear part of semilocal exchange and correlation. The expansion above predicts $R_N\simeq-U/(9N)$, or $-0.25$ eV at $N=8$; the calculated value is $-0.23$ eV. With full exact exchange in place of semilocal exchange, and frozen orbitals, no nonlinear term would be left apart from correlation, because the $-\tfrac12J_N$ from exchange cancels the $+\tfrac12J_N$ from the Hartree energy. Mixing a quarter of it therefore removes about a quarter of $\tfrac12J_N+R_N$, if the correlation part of $R_N$ is ignored. For eight sites this is $(2.79-0.23)/4=0.64$ eV, close to the remaining gap $1.61-0.99=0.62$ eV between the last row's two calculated shifts. Most of that gap is the hole's classical self-repulsion, which disappears as the hole spreads without limit.

## A localised donor in the same host

Now put a lithium atom at the centre of the eight-molecule ring. Its outer electron supplies a level above the host's occupied band. A Mulliken count places 1.01 to 1.02 unpaired electrons on lithium in both functionals; the total is exactly one, so the small excess is balanced by an equal negative count on the host. The state is nearly equally localised in the two functionals: with diffuse $s$ and $p$ functions added on hydrogen, the mean square radius of the spin density is 16.3 bohr² in PBE and 15.9 bohr² in PBE0, against 34.6 bohr² for the square of the ring radius.

The vacuum is the zero of energy, and the host edge is the highest orbital energy of the ring without lithium. In eV:

| | defect level | host edge | difference |
|---|---|---|---|
| PBE | $-4.82$ | $-9.11$ | 4.29 |
| PBE0 | $-4.84$ | $-10.72$ | 5.88 |

From vacuum the defect level moves by $-0.013$ eV. From the host edge it moves by 1.60 eV, which is the edge's 1.61 eV less the defect's own 0.013 eV. The exchange relation accounts for the small number: $X$ is 0.060 eV with PBE orbitals and 0.044 eV with PBE0 orbitals, and a quarter of their mean is 0.013 eV. For the hole spread over the ring, $X$ is about 3.95 eV.

These calculations use the small 6-31G basis. For one hydrogen molecule the larger cc-pVTZ basis gives shifts of 0.02 eV for $I$ and 1.63 eV for $-\varepsilon$, so the contrast there does not come from the small basis. The small numbers themselves do depend on it. For the molecule $X$ falls from 0.147 to 0.065 eV in aug-cc-pVTZ (PBE orbitals), and for two molecules the shifts are 0.37 and 1.59 eV in aug-cc-pVDZ. For lithium, adding diffuse $s$ and $p$ functions on hydrogen moves the levels to $-4.76$ and $-4.73$ eV and $X$ to about $-0.14$ eV, so the defect shift becomes $+0.03$ eV. Its sign is therefore not settled; only its smallness, a few hundredths of an eV, is.

## Why the average potential can replace the vacuum

A periodic crystal has no vacuum, and its natural zero is the average electrostatic potential. This is a common ruler if the functionals place it at nearly the same height.

Consider a neutral unit without a dipole, with charge density $\rho$ in units of $e$. In atomic units, the integral of $1/|\mathbf r-\mathbf r'|$ over $\mathbf r$ in a large sphere of radius $S$ is $2\pi S^2-\tfrac{2\pi}{3}r'^2$. Multiply by $\rho(\mathbf r')$ and integrate. Neutrality removes the $S^2$ term. Nuclei of charge $Z$ at distance $R$ from the centre contribute positively to $\rho$ and electrons negatively, so a cell of volume $\Omega$ has

$$\bar\varphi=\frac{2\pi}{3\Omega}\left(\langle r^2\rangle_{\mathrm{el}}-\sum ZR^2\right).$$

The spherical integration is a convention: for units with a quadrupole, the height above a real vacuum also depends on the surface. What matters here is that $\bar\varphi$ contains the density and no orbital energy.

For the hydrogen molecule, $\langle r^2\rangle_{\mathrm{el}}$ is 5.145 bohr² in PBE and 5.160 bohr² in PBE0. With one molecule per cube of side 4.5 bohr, $\Omega=91.1$ bohr³, the average potential changes by 0.009 V. The sign and size of this difference depend on the basis: in the larger aug-cc-pVTZ basis the two moments are 5.269 and 5.203 bohr², and the change is $-0.041$ V. These are estimates for a crystal of this density, since the ring is not itself a crystal. Both are small beside the edge shift of 1.6 eV, though the second is larger than the defect's own shift of 0.013 eV. They do not carry over to other solids, such as ionic oxides, where the difference has to be calculated.

In a charged supercell the average potential is fixed by convention, so the ruler must be carried over by matching the potential far from the defect to that of the pristine host. Image-charge errors largely cancel between functionals if these give similar dielectric constants, but they remain in each level.

## Where the agreement fails

The first condition is equal localisation. If one functional traps a hole on one atom and another spreads it over many, the two calculations describe different states. Even with equal spreading, the table of rings shows a shift of 0.40 eV for a hole shared by two sites. A shallow state, spread over many cells, follows the band edge.

The second condition is comparable treatment of both charge states. Hartree–Fock has no correlation energy and gives $I=15.51$ eV for the hydrogen molecule, 0.83 eV below PBE. More exact exchange alone would not do this: $X$ is positive, and extrapolating it linearly to $a=1$ would raise $I$ by about 0.15 eV. In aug-cc-pVTZ the rise at $a=1$ is 0.09 eV, and Hartree–Fock gives 15.34 eV, 0.90 eV below PBE. The fall comes from discarding the correlation of a pair that ionisation breaks. For lithium in the ring, Hartree–Fock puts the level at $-4.38$ eV, 0.44 eV above PBE, while the host edge moves by 5.55 eV. The electrostatic scale is still the better one, but the agreement is no longer close.

The third condition is equal geometry. If each functional relaxes the defect differently, that difference enters the level directly. Agreement between functionals also does not prove that a level is correct, since they may share an error.

## What it changes in a gate stack

Take round numbers in the rough regime of HfO₂ on silicon. A trap lies 1 nm from the interface and 3.0 eV above the oxide valence edge of a semilocal calculation. Its level is taken here with the nuclei relaxed in each charge state; a level computed with the nuclei fixed at the neutral geometry would first have to be raised by the relaxation energy of the ion. A hybrid functional lowers that edge by 1.0 eV. The silicon valence edge is 3.0 eV above the hybrid oxide edge, and the silicon gap is 1.12 eV, so the silicon conduction edge is at 4.12 eV.

If the trap is held fixed on the electrostatic scale, it is at $3.0+1.0=4.0$ eV above the hybrid edge, 0.12 eV below the silicon conduction edge. If its distance from the valence edge is carried over instead, it stays at 3.0 eV, 1.12 eV below. A uniform oxide field that raises electron energies away from silicon lifts the trap by 0.1 eV per MV/cm at this depth. The fields needed for alignment with the silicon conduction edge at the interface are **1.2 MV/cm** and **11.2 MV/cm**, against a rough breakdown field of 4 MV/cm. For a filled trap releasing an electron at that edge, one choice gives a field below breakdown and the other a field far above it. Deeper in the silicon the conduction edge lies lower, because this field bends the bands upward towards the interface. Tunnelling into those deeper states can begin at smaller fields, which are not estimated here. Capture from that band is a different matter, because a field in this direction draws holes to the silicon surface and leaves almost no conduction electrons there.

The smaller field is not a precise prediction. The image energy of a unit charge in a 1 nm cubic supercell is 0.10 eV at permittivity 20, an assumed scatter between functionals is 0.2 eV, and the silicon surface field blurs the conduction edge over about 0.12 eV at an oxide field of 1.2 MV/cm. If the first two added to the 0.12 eV gap, the field would be 4.2 MV/cm, slightly above the rough breakdown field; if they reduced the 1.12 eV gap, the larger field would be 8.2 MV/cm. Permittivity 20 includes the response of the ions. With the nuclei held fixed only the electrons screen; at a permittivity of 5 the image energy is 0.41 eV, and it must be corrected before the level is used. The surface-field energy grows as the field to the power 2/3 and adds further uncertainty. Whether the smaller field can be reached is therefore open. An error common to both alignments still leaves them 1.0 eV apart. Thermal energy, 0.03 eV, and the interface image energy, 0.005 eV, matter less. Tunnelling (a factor of about $2\times10^{-3}$ for an assumed barrier of 1.8 eV and a mass of 0.2 electron masses) slows the transfer. So does the rearrangement of the nuclei (about $4\times10^{-4}$ at 300 K for a relaxation energy of 0.8 eV, when the relaxed levels coincide). Neither factor shifts the alignment above, because the relaxation energy is already included in the trap level.

An interfacial layer breaks the assumption of a single oxide. A 0.5 nm SiO₂ layer of permittivity about 3.9 carries $20/3.9=5.1$ times the HfO₂ field. With the trap still 1 nm inside the HfO₂, the effective length is $1+0.5\times5.1=3.6$ nm, and the two HfO₂ fields fall to about 0.3 and 3.1 MV/cm. The second is then below the rough HfO₂ limit, but the SiO₂ field would be about 16 MV/cm, above a rough limit of 10 MV/cm for that layer.

For a deep, compact defect meeting the three conditions, the level on the electrostatic scale can therefore be expected to move less between a semilocal functional and a hybrid than a band edge does. How much less depends on $X$, which is small for the compact $s$-like holes studied here and has to be calculated for holes in $p$ or $d$ orbitals. The band edges should then be placed on that scale by a method that describes them well.

## Table of computed values

```
Ring spacing 4.5 bohr; H2 bond 1.4 bohr; basis 6-31G
N | I PBE, I PBE0, -eps PBE, -eps PBE0 (eV)
1 | 16.34, 16.38, 10.37, 12.04
2 | 14.46, 14.86, 9.79, 11.43
4 | 12.85, 13.53, 9.24, 10.85
8 | 11.53, 12.52, 9.11, 10.72
N | PBE0-PBE shift of I, of -eps; J/2, remainder R (eV)
1 | 0.037, 1.669; 8.913, -2.257
2 | 0.402, 1.642; 6.042, -0.944
4 | 0.679, 1.616; 4.327, -0.468
8 | 0.988, 1.610; 2.790, -0.231
Remainder ratio R(8)/R(4): 0.493
Largest deviation of hole share from 1/N: 0.0000
X of H2, PBE and PBE0 densities: 0.147, 0.147 eV
X of 8-ring, same densities: 3.977, 3.929 eV
X of Li defect, same densities: 0.060, 0.044 eV
Largest error of exchange-mixing integral: 0.0001 eV
H2 integral of -eps(f), PBE and PBE0: 16.367, 16.400 eV
H2 -eps at half removal, PBE and PBE0: 16.668, 16.618 eV
H2 removal energy in Hartree-Fock: 15.510 eV
H2 cc-pVTZ shifts of I and -eps: 0.018, 1.628 eV
Li spin population, PBE and PBE0: 1.013, 1.016
Functional | defect from vacuum, host edge, defect above edge (eV)
PBE | -4.823, -9.108, 4.285
PBE0 | -4.836, -10.718, 5.882
HF | -4.379, -14.660, 10.281
PBE to PBE0 change of defect level from vacuum: -0.013 eV
PBE to PBE0 change of defect level above edge: 1.597 eV
H2 <r^2>, PBE and PBE0: 5.1449, 5.1595 bohr^2
Potential integral, direct and moment: 8.7229, 8.7229 hartree bohr^3
Cell volume 91.1 bohr^3; average-potential shift 0.0091 V
Trap depth 1.0 nm; supercell edge 1.0 nm
Semilocal trap height 3.0 eV; valence-edge drop 1.0 eV
Valence offset 3.0 eV; Si gap 1.12 eV; oxide gap 5.8 eV
Permittivities oxide 20.0, Si 11.7; masses 0.20, 0.92 m_e
Trap above hybrid edge, potential alignment: 4.00 eV
Trap below Si conduction edge, potential / edge alignment: 0.12 / 1.12 eV
Field to reach that edge, same order: 1.2 / 11.2 MV/cm
Rough breakdown field: 4.0 MV/cm
Madelung constant 2.8373; supercell image energy 0.102 eV
Assumed functional scatter 0.2 eV, as field 2.0 MV/cm
Interface image energy 0.0047 eV; Si surface-field energy 0.120 eV
Thermal energy at 300 K and 400 K: 0.0259, 0.0345 eV
Tunnel barrier 1.80 eV; attenuation 2.14e-03
Relaxation energy 0.8 eV; barrier 0.20 eV; 300 K factor 4.37e-04
```
